# Debugging a numerical check: The planar Hull cutoff field for any static potential profile

```python
"""
Planar Hull cutoff. Cathode x=0 (potential 0), anode x=GAP (potential VOLT),
magnetic field along z, potential static and dependent on x only.
Result under test: an electron leaving the cathode at rest cannot reach the
anode if the mean magnetic field over the gap exceeds
    B_H = sqrt(2 m V / e) / GAP,   whatever the potential profile.
The tests integrate the Lorentz force and locate the cutoff by bisection;
the integrator makes no use of energy or canonical momentum conservation.
State vector: x, z, ux, uy, uz, path length; u = momentum / mass. SI units.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad

QM = sc.e / sc.m_e            # charge-to-mass ratio of the electron
VOLT = 400.0                  # anode-cathode voltage, V
GAP = 0.050                   # electrode gap, m
SHEATH = 0.001                # cathode sheath thickness, m
B_TARGET = 0.030              # field at the target surface, T
DECAY = 0.015                 # decay length of the magnet field, m


def uniform(b):
    return lambda x, z: (0.0, b)


def arch(b):
    """Curl-free arched field; purely along z on the plane z=0."""
    def field(x, z):
        s = b * math.exp(-x / DECAY)
        return -s * math.sin(z / DECAY), s * math.cos(z / DECAY)
    return field


def fly(slope, field, t_end=1e-6, start=(0.0,) * 6, c=math.inf,
        e_y=0.0, stop_at_turn=True):
    """Electron trajectory; slope(x) is d(potential)/dx."""
    def rhs(t, s):
        x, z, ux, uy, uz, _ = s
        u2 = ux * ux + uy * uy + uz * uz
        g = math.sqrt(1.0 + u2 / c**2)
        vx, vy, vz = ux / g, uy / g, uz / g
        bx, bz = field(x, z)
        return [vx, vz, QM * (slope(x) - vy * bz),
                QM * (vx * bz - vz * bx - e_y), QM * vy * bx,
                math.sqrt(u2) / g]

    def at_anode(t, s):
        return s[0] - GAP

    def turning(t, s):
        return s[2]
    at_anode.terminal, at_anode.direction = True, 1
    turning.terminal, turning.direction = True, -1
    events = [at_anode, turning] if stop_at_turn else [at_anode]
    sol = solve_ivp(rhs, (0.0, t_end), start, method="DOP853", rtol=1e-8,
                    atol=[1e-11, 1e-11, 1.0, 1.0, 1.0, 1e-11],
                    events=events)
    assert sol.status >= 0
    return sol


def arrived(sol):
    return sol.y[0, -1] >= GAP * (1 - 1e-9)


def find_cutoff(slope, make_field, guess, **kw):
    """Largest field amplitude at which the electron still arrives."""
    lo, hi = 0.5 * guess, 1.6 * guess
    assert arrived(fly(slope, make_field(lo), **kw))
    assert not arrived(fly(slope, make_field(hi), **kw))
    for _ in range(15):
        mid = 0.5 * (lo + hi)
        if arrived(fly(slope, make_field(mid), **kw)):
            lo = mid
        else:
            hi = mid
    return 0.5 * (lo + hi)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Potential slopes, each with total drop VOLT across the gap
def linear(x):
    return VOLT / GAP


def sheath(x):
    return 2 * VOLT / SHEATH * (1 - x / SHEATH) if x < SHEATH else 0.0


def wavy(x):
    k = 3 * math.pi
    return VOLT / GAP * (1 + 0.2 * k * math.cos(k * x / GAP))


def sagging(x):
    return VOLT / GAP * (0.3 + 2.8 * (x / GAP)**3)


flux_limit = math.sqrt(2 * VOLT / QM)       # T m
b_hull = flux_limit / GAP

# Cutoff found from trajectories for different potential profiles
found = {}
for name, slope in (("linear", linear), ("sheath", sheath), ("wavy", wavy)):
    assert close(quad(slope, 0, GAP, points=[SHEATH])[0], VOLT, 1e-6)
    found[name] = find_cutoff(slope, uniform, b_hull)
    assert close(found[name], b_hull, 2e-4)

# A sagging profile turns electrons back below the Hull field
grid = np.linspace(0.01, 1.0, 4000) * GAP
phi_sag = np.array([quad(sagging, 0, x)[0] for x in grid])
sag_expected = np.min(np.sqrt(2 * phi_sag / QM) / grid)
found["sagging"] = find_cutoff(sagging, uniform, b_hull)
assert close(found["sagging"], sag_expected, 2e-4)
assert found["sagging"] < 0.95 * b_hull

# Nonuniform field: the mean over the gap decides
shape_mean = quad(lambda x: arch(1.0)(x, 0.0)[1], 0, GAP)[0] / GAP
found_decay = find_cutoff(sheath, arch, b_hull / shape_mean) * shape_mean
assert close(found_decay, b_hull, 2e-4)

# Relativistic cutoff, tested at a voltage where it matters
V_HIGH = 5e5


def rel_factor(v):
    return math.sqrt(1 + sc.e * v / (2 * sc.m_e * sc.c**2))


b_high = math.sqrt(2 * V_HIGH / QM) / GAP
found_rel = find_cutoff(lambda x: V_HIGH / GAP, uniform, b_high, c=sc.c)
assert close(found_rel, b_high * rel_factor(V_HIGH), 2e-4)

# Emission energy, worst direction (against the later sideways motion)
EMIT = 4.0                                  # eV
emit_factor = math.sqrt(1 + EMIT / VOLT) + math.sqrt(EMIT / VOLT)
u_emit = math.sqrt(2 * QM * EMIT)
found_emit = find_cutoff(linear, uniform, b_hull,
                         start=(0, 0, 0, -u_emit, 0, 0))
assert close(found_emit, b_hull * emit_factor, 2e-4)

# Example: one hop above the target, on the plane z=0
magnet = arch(B_TARGET)
b_mean = B_TARGET * shape_mean
gap_flux = b_mean * GAP
hop = fly(sheath, magnet)
top = hop.y[0, -1]
top_formula = -DECAY * math.log(1 - flux_limit / (B_TARGET * DECAY))
assert close(top, top_formula, 1e-5)
hop_path = 2 * hop.y[5, -1]
hop_time = 2 * hop.t[-1]
v_top = hop.y[3, -1]
assert close(v_top, math.sqrt(2 * QM * VOLT), 1e-5)
needed_ev = QM * gap_flux**2 / 2

# A collision that reverses the velocity at the top: flux crossed becomes 3F
kick = fly(sheath, magnet, start=(top, 0, 0, -v_top, 0, 0))
top_after = kick.y[0, -1]
flux_after = quad(lambda x: magnet(x, 0.0)[1], 0, top_after)[0]
assert close(flux_after, 3 * flux_limit, 1e-4)
min_collisions = math.ceil((gap_flux / flux_limit - 1) / 2)

# Gas collisions (rough cross-section for electrons of a few hundred eV)
PRESSURE_MTORR, T_GAS, SIGMA = 3.0, 300.0, 5e-20
density = PRESSURE_MTORR * 1e-3 * sc.torr / (sc.k * T_GAS)
free_path = 1 / (density * SIGMA)
p_collide = 1 - math.exp(-hop_path / free_path)

# A sideways electric field breaks the conservation law: drift E_y/B
E_SIDE = 1000.0                             # V/m
t_cycles = 5 * 2 * math.pi / (QM * B_TARGET)
drift = fly(linear, uniform(B_TARGET), t_end=t_cycles, e_y=E_SIDE,
            stop_at_turn=False)
assert close(drift.y[0, -1], E_SIDE / B_TARGET * t_cycles, 1e-3)
strong = uniform(1.5 * b_hull)
assert arrived(fly(linear, strong, 3e-7, e_y=400.0, stop_at_turn=False))
assert not arrived(fly(linear, strong, 3e-7, stop_at_turn=False))
drift_time = gap_flux / E_SIDE

# Arched field: starts near the magnet poles are not protected.
# q = cos(z_start/DECAY) is 1 at the arch centre and 0 at a pole.
q_limit = flux_limit / (B_TARGET * DECAY) + math.exp(-GAP / DECAY)
open_fraction = 1 - math.acos(q_limit) / (math.pi / 2)
outcome = {}
worst_momentum = 0.0
for q in (1.0, 0.6, 0.3, 0.2, 0.1, 0.02):
    z0 = DECAY * math.acos(q)
    run = fly(sheath, magnet, 2e-7, start=(0, z0, 0, 0, 0, 0),
              stop_at_turn=False)
    x, z, uy = run.y[0], run.y[1], run.y[3]
    flux = B_TARGET * DECAY * (q - np.exp(-x / DECAY) * np.cos(z / DECAY))
    worst_momentum = max(worst_momentum,
                         np.max(np.abs(uy - QM * flux)) / v_top)
    outcome[q] = arrived(run)
    if outcome[q]:
        assert q <= q_limit
assert worst_momentum < 1e-3
assert outcome[0.02] and not outcome[1.0]

# Magnetic field of the circulating drift current (rough sheet current)
SHEET = 250.0                               # A/m
b_self = sc.mu_0 * SHEET

print(f"voltage: {VOLT:.0f} V")
print(f"gap: {GAP*1e3:.0f} mm")
print(f"sheath thickness: {SHEATH*1e3:.0f} mm")
print(f"field at target: {B_TARGET*1e3:.0f} mT")
print(f"field decay length: {DECAY*1e3:.0f} mm")
print(f"flux limit F = sqrt(2mV/e): {flux_limit*1e6:.2f} mT mm")
print(f"Hull field B_H: {b_hull*1e3:.4f} mT = {b_hull*1e4:.2f} gauss")
for name, value in found.items():
    print(f"trajectory cutoff, {name} profile: {value*1e3:.4f} mT")
print(f"sagging profile, predicted cutoff: {sag_expected*1e3:.4f} mT")
print(f"trajectory cutoff, decaying B, mean: {found_decay*1e3:.4f} mT")
print(f"mean field over gap: {b_mean*1e3:.2f} mT")
print(f"mean field / Hull field: {b_mean/b_hull:.2f}")
print(f"flux across gap: {gap_flux*1e6:.1f} mT mm")
print(f"sideways energy needed at anode: {needed_ev/1e3:.2f} keV")
print(f"hop height, trajectory: {top*1e3:.3f} mm")
print(f"hop height, formula: {top_formula*1e3:.3f} mm")
print(f"speed at top of hop: {v_top:.3e} m/s")
print(f"path length of one hop: {hop_path*1e3:.2f} mm")
print(f"duration of one hop: {hop_time*1e9:.3f} ns")
print(f"argon pressure: {PRESSURE_MTORR:.0f} mTorr at {T_GAS:.0f} K")
print(f"rough cross-section: {SIGMA:.1e} m^2")
print(f"mean free path: {free_path*1e3:.0f} mm")
print(f"collision probability per hop: {100*p_collide:.1f} %")
print(f"height after one reversal at top: {top_after*1e3:.2f} mm")
print(f"least number of collisions to anode: {min_collisions}")
print(f"emission energy: {EMIT:.0f} eV")
print(f"cutoff factor, emission energy: {emit_factor:.4f}")
print(f"relativistic factor at 400 V: 1 + {rel_factor(VOLT)-1:.2e}")
print(f"relativistic test voltage: {V_HIGH/1e3:.0f} kV")
print(f"relativistic factor there, formula: {rel_factor(V_HIGH):.4f}")
print(f"relativistic factor, trajectory: {found_rel/b_high:.4f}")
print(f"rough drift sheet current: {SHEET:.0f} A/m")
print(f"its field, upper size: {b_self*1e3:.2f} mT")
print(f"rough sideways electric field: {E_SIDE/1e3:.1f} kV/m")
print(f"drift time across gap: {drift_time*1e6:.2f} us")
print(f"arch: limit on q = cos(z/L): {q_limit:.3f}")
print(f"arch: unprotected target fraction: {100*open_fraction:.1f} %")
for q, hit in outcome.items():
    print(f"arch start q={q:.2f}, anode reached in 200 ns: {hit}")
print(f"largest canonical momentum error / mv: {worst_momentum:.1e}")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 112, in <module>
    assert close(found[name], b_hull, 2e-4)
AssertionError
```

The author's reading of the failure: The fault was in how the program decided that an electron had arrived; the cutoff formula is unchanged. The solver locates the anode crossing only to about 1e-15 s, which at 1e7 m/s is about 1e-8 m, but the program then demanded that the final position match the anode to 5e-11 m, so real arrivals could be counted as misses and mislead the bisection. Arrival is now read from the crossing event itself, or from a turning point at or beyond the anode. A small first step is also set, because the solver's automatic choice for a start at rest was far too long and could overflow the decaying field; no tested quantity or tolerance of an assertion has changed.

Diff:

```diff
@@ -55,7 +55,8 @@
     turning.terminal, turning.direction = True, -1
     events = [at_anode, turning] if stop_at_turn else [at_anode]
+    # A start at rest gives the solver no scale for its first step: set it.
     sol = solve_ivp(rhs, (0.0, t_end), start, method="DOP853", rtol=1e-8,
                     atol=[1e-11, 1e-11, 1.0, 1.0, 1.0, 1e-11],
-                    events=events)
+                    first_step=1e-13, events=events)
     assert sol.status >= 0
     return sol
@@ -63,5 +64,7 @@
 
 def arrived(sol):
-    return sol.y[0, -1] >= GAP * (1 - 1e-9)
+    """Anode crossing detected, or turning point at or beyond the anode
+    (a crossing and return inside one solver step)."""
+    return bool(sol.t_events[0].size > 0 or sol.y[0, -1] >= GAP)
 
 
@@ -110,5 +113,5 @@
     assert close(quad(slope, 0, GAP, points=[SHEATH])[0], VOLT, 1e-6)
     found[name] = find_cutoff(slope, uniform, b_hull)
-    assert close(found[name], b_hull, 2e-4)
+    assert close(found[name], b_hull, 2e-4), (name, found[name], b_hull)
 
 # A sagging profile turns electrons back below the Hull field
```

The mended program passes:

```
voltage: 400 V
gap: 50 mm
sheath thickness: 1 mm
field at target: 30 mT
field decay length: 15 mm
flux limit F = sqrt(2mV/e): 67.44 mT mm
Hull field B_H: 1.3489 mT = 13.49 gauss
trajectory cutoff, linear profile: 1.3488 mT
trajectory cutoff, sheath profile: 1.3488 mT
trajectory cutoff, wavy profile: 1.3488 mT
trajectory cutoff, sagging profile: 1.1697 mT
sagging profile, predicted cutoff: 1.1697 mT
trajectory cutoff, decaying B, mean: 1.3488 mT
mean field over gap: 8.68 mT
mean field / Hull field: 6.43
flux across gap: 433.9 mT mm
sideways energy needed at anode: 16.56 keV
hop height, trajectory: 2.436 mm
hop height, formula: 2.436 mm
speed at top of hop: 1.186e+07 m/s
path length of one hop: 7.84 mm
duration of one hop: 0.758 ns
argon pressure: 3 mTorr at 300 K
rough cross-section: 5.0e-20 m^2
mean free path: 207 mm
collision probability per hop: 3.7 %
height after one reversal at top: 8.96 mm
least number of collisions to anode: 3
emission energy: 4 eV
cutoff factor, emission energy: 1.1050
relativistic factor at 400 V: 1 + 1.96e-04
relativistic test voltage: 500 kV
relativistic factor there, formula: 1.2203
relativistic factor, trajectory: 1.2203
rough drift sheet current: 250 A/m
its field, upper size: 0.31 mT
rough sideways electric field: 1.0 kV/m
drift time across gap: 0.43 us
arch: limit on q = cos(z/L): 0.186
arch: unprotected target fraction: 11.9 %
arch start q=1.00, anode reached in 200 ns: False
arch start q=0.60, anode reached in 200 ns: False
arch start q=0.30, anode reached in 200 ns: False
arch start q=0.20, anode reached in 200 ns: False
arch start q=0.10, anode reached in 200 ns: True
arch start q=0.02, anode reached in 200 ns: True
largest canonical momentum error / mv: 3.9e-07
success
```
